FREE ELECTRONS IN A SPIRAL EXCHANGE FIELD: MARGIN COMMENTS ON THE CLOSED SPECTRUM

The statement under comment

An electron of mass m moves in unbounded space under

H = p²/2m − J[σx cos(q·r) + σy sin(q·r)].   (1)

Here p = −iħ∇, J > 0 is an energy, q is a fixed nonzero vector of length q, and σx, σy, σz are the Pauli matrices. The states ↑ and ↓ have σz = +1 and σz = −1. The spin axes x, y, z need not be tied to the direction of q, because (1) contains no spin–orbit coupling. The exchange field turns once in the length λ = 2π/q along q.

Abbreviations: θ = q·r, k∥ = k·q/q, ε = ħ²q²/2m, b = ħ²k·q/2m, Λ = √(b² + J²). The part of k perpendicular to q is k⊥.

The energies are

E±(k) = ħ²(k² + q²/4)/2m ± Λ(k),   (2)

with k running over all wave vectors. The lower branch has two minima if J < ħ²q²/4m and one minimum otherwise.

Comment 1. "J > 0": why this costs no generality

Moving the origin by λ/2 along q replaces θ by θ + π. Both the cosine and the sine then change sign, which is the same as J → −J. A shift of origin is a unitary operation, so the two signs of J give the same energies.

Comment 2. "A rotation removes the r dependence": the field term

Take U = exp(−iθσz/2) and set F(θ) = UσxU†. Differentiation gives

dF/dθ = −(i/2)[σz, F],   F(0) = σx.

Now try G(θ) = σx cos θ + σy sin θ. With [σz, σx] = 2iσy and [σz, σy] = −2iσx,

−(i/2)[σz, G] = σy cos θ − σx sin θ = dG/dθ.

Since G(0) = σx as well, F and G solve the same linear first-order equation with the same initial value, so they are equal:

UσxU† = σx cos θ + σy sin θ.   (3)

The field term of (1) is therefore −J UσxU†, and U†(…)U turns it into the constant −Jσx.

Comment 3. The same rotation acts on the momentum

U depends on r, so it does not commute with p. For any smooth two-component function f,

U†p(Uf) = pf + U†(−iħ∇U)f = pf − (ħq/2)σz f.

Hence U†pU = p − ħqσz/2. In the square, p commutes with σz and with the constant vector q, and σz² = 1. This gives

H′ = U†HU = p²/2m + ħ²q²/8m − (ħ/2m)(q·p)σz − Jσx.   (4)

The price of a constant field is thus twofold: a constant energy ħ²q²/8m, and a coupling of σz to the momentum along q.

Comment 4. From (4) to the square root

No coefficient in (4) depends on r, so H′ commutes with p. On exp(ik·r)χ, with χ a constant spinor, H′ acts as the matrix

h(k) = ħ²(k² + q²/4)/2m − M,   M = bσz + Jσx.   (5)

Because σz and σx anticommute, the cross terms in M² cancel, and M² = b² + J² = Λ². The eigenvalues of M are therefore +Λ or −Λ. The trace of M is zero, so each occurs once. This proves (2). The lower branch belongs to M = +Λ.

Comment 5. "The spectrum is closed": no state is left out

Going back with U, the eigenfunctions of (1) are

ψ = ( χ↑ exp[i(k − q/2)·r], χ↓ exp[i(k + q/2)·r] ).   (6)

Each contains two plane waves. That two suffice can be read from (1) directly. The field term is the matrix with zero diagonal, upper right element −J exp(−iθ) and lower left element −J exp(iθ). It turns an ↑ wave with wave vector k − q/2 into a ↓ wave with k + q/2, and turns that ↓ wave back into the first. The chain ends after one step because the spin can be raised or lowered once.

An ↑ wave with wave vector s lies in the pair k = s + q/2, and a ↓ wave with wave vector s lies in the pair k = s − q/2. So every plane-wave spinor belongs to exactly one pair. Plane-wave spinors form a complete set, hence the pairs exhaust the spectrum.

Comment 6. The half angle and the boundary condition

Along one period θ grows by 2π, and U goes over into exp(−iπσz)U = −U. The rotation is antiperiodic, although the field is periodic.

Let the sample have length L = Nλ along q, with ψ periodic over L. Since U contributes (−1)^N, the condition is (−1)^N exp(ik∥L) = 1, or

k∥ = 2πn/L + πN/L = 2πn/L + q/2,   n integer.

The grid of allowed k∥ is shifted by q/2, and its spacing 2π/L is that of free electrons. In (6) the shift makes both wave-vector components k∥ ± q/2 integer multiples of 2π/L, as periodicity of each component requires.

Comment 7. The label k is not the Bloch wave vector

Equation (1) is periodic along q with period λ, so Bloch's theorem assigns a wave number κ, defined modulo q. By (6), a translation by λ multiplies ψ by exp[i(k∥ − q/2)λ]. Hence

κ = k∥ − q/2 (modulo q).

The numbers k∥ and k∥ + nq share one κ, but they are different labels. Behind the finer label stands a conserved quantity: H′ commutes with p, so H commutes with

UpU† = p + ħqσz/2.

Its eigenvalue in the state (6) is ħk. It generates a translation combined with a spin rotation about z, and (1) is unchanged by this combination for a shift of any length.

Two folded bands that cross at the same κ with different k∥ belong to different pairs. H has no matrix element between them, so the crossing stays.

An example is the zone boundary κ = q/2 with k⊥ = 0. At J = 0 four states have the energy ε/4: ↑ and ↓, each with wave number ±q/2. For J > 0 they separate as follows.

– ↑ at −q/2 and ↓ at +q/2 form the pair k∥ = 0. Their energies become ε/4 − J and ε/4 + J.
– ↑ at +q/2 lies in the pair k∥ = q, and ↓ at −q/2 lies in the pair k∥ = −q. Both move to 5ε/4 − √(ε² + J²) and remain degenerate.

Comment 8. "One gap 2J opens": a gap at fixed k, not in the spectrum

At J = 0 the two members of a pair differ in energy by 2|b|. They are degenerate if and only if k·q = 0. This is the one place where the field couples degenerate partners. At fixed k the branches are 2Λ ≥ 2J apart, with equality on the plane k·q = 0.

No interval of energy above the bottom of the lower branch is thereby forbidden. E₋ is continuous in k and grows without limit as |k| → ∞, because Λ grows at most linearly in |k|. It takes every value from its minimum upward.

What the splitting changes is the number of states. Put k⊥ = 0 and write x = k∥/q, j = J/ε. Then

E±/ε = x² + 1/4 ± √(x² + j²).   (7)

For x > 0 the slope of the upper curve is positive. That of the lower curve is x[2 − 1/√(x² + j²)], whose bracket increases with x. The lower curve therefore either rises throughout or first falls and then rises. In both cases an energy above E₋(0) is met once at x > 0 and, by symmetry, once at x < 0. Consequently:

– for E₋(0) < E < E₊(0), a window of width 2J, there are two states on the line k⊥ = 0;
– for E > E₊(0) there are four.

Comment 9. The double minimum

The perpendicular motion adds ħ²k⊥²/2m to both branches, so minima lie at k⊥ = 0. There the slope of the lower curve in (7) vanishes at x = 0 and, if the root is real, at

√(x² + j²) = 1/2,   that is   k∥ = ±q√(1/4 − j²).   (8)

The second solution is distinct from x = 0 when j < 1/2, which is J < ħ²q²/4m. Inserting (8) into (7) gives x² + 1/4 − 1/2 = −j², so

E_min = −J²/ε = −2mJ²/(ħ²q²)   for J < ħ²q²/4m.   (9)

For j ≥ 1/2 the bracket in the slope is positive at all x > 0. The single minimum is then at k = 0, with E_min = ε/4 − J.

The curvature at k = 0 along q shows the same change:

∂²E₋/∂k∥² = (ħ²/m)[1 − ħ²q²/(4mJ)].   (10)

It is negative below the threshold, where k = 0 is a local maximum along q, and positive above it.

As J → 0, (8) gives k∥ → ±q/2 and (9) gives E_min → 0. By (6) these are the ↑ and ↓ electrons at rest, which the rotation has displaced to opposite sides of k = 0.

Comment 10. Where the spin points

The spinor χ = (Λ + b, J) satisfies Mχ = Λχ: the upper component is b(Λ + b) + J² = Λ(Λ + b), and the lower one is J(Λ + b) − bJ = ΛJ. Its squared norm is (Λ + b)² + J² = 2Λ(Λ + b). This yields ⟨σx⟩ = J/Λ, ⟨σy⟩ = 0 and ⟨σz⟩ = b/Λ in the rotated frame. Undoing the rotation turns the in-plane part by θ:

⟨σ⟩ = (J cos θ, J sin θ, b)/Λ   (lower branch).   (11)

The in-plane part follows the local field at every point. The spin leaves the plane by an angle α with tan α = b/J, and α changes sign with k∥.

Comment 11. The adiabatic limit, and a trap in it

Let q → 0 at fixed k and J. Then b → 0, and (11) aligns the spin with the local field. The energy tends to that in a uniform field, ħ²k²/2m − J. The deviation from it is, without approximation,

δ = E₋ − (ħ²k²/2m − J) = ħ²q²/8m − (Λ − J).   (12)

Projecting (5) on the fully aligned spinor, σx = +1, gives the first term alone, because σz has zero expectation value there. That term raises the energy. But the neglected part is of the same order in q. To see this, write Λ − J = b²/(Λ + J). Squaring shows that J ≤ Λ ≤ J + b²/2J, and therefore

(b²/2J)/(1 + b²/4J²) ≤ Λ − J ≤ b²/2J.   (13)

Since b² = ε ħ²k∥²/2m, the leading term b²/2J equals (ħ²q²/8m)(ħ²k∥²/mJ). To order q²,

δ ≈ (ħ²q²/8m)[1 − ħ²k∥²/(mJ)].   (14)

The second term in the bracket is the second-order admixture of the opposite spin: matrix element −b, energy separation 2J.

The sign of δ can be found without expansion. δ < 0 means Λ > J + ε/4. Squaring gives b² > Jε/2 + ε²/16, and division by ε/2 gives

ħ²k∥²/m > J + ε/8.   (15)

An electron moving fast enough along q thus has a lower energy in the spiral than in the uniform field, whereas projection on the aligned spin predicts a higher one.

Comment 12. Numbers for a model spiral

Take a model spiral with an assumed period λ = 70 nm, so q = 0.0898 nm⁻¹. The electron is that of model (1), with an assumed mass equal to the free-electron mass and an assumed exchange energy J = 0.5 eV. The energies below are therefore the model's.

The lattice constant of FeGe, a = 4.6995 Å at 295 K (compiled value, Wilhelm 2007), sets a scale for the wave number. The period λ contains 149 lattice constants. Choose k⊥ = 0 and k∥ = π/a = 6.68 nm⁻¹.

Number of minima: the threshold ħ²q²/4m is 0.153 meV. J lies above it, so the lower branch has a single minimum at k = 0.

Spin: b = 22.9 meV, and the spin leaves the plane of the field by α = 2.62 degrees.

Energy: the two terms of (12) are

ħ²q²/8m = 0.0767 meV,
Λ − J = 0.522 meV.

Their difference is δ = −0.446 meV. The negative sign agrees with (15), since ħ²k∥²/m = 3.41 eV exceeds J + ε/8. At this wave number the spin is nearly aligned with the local field, yet the small misalignment decides the sign of the energy shift.